**Question**

How many local modes (modes above the band top) can a B–H pair put into silicon? With the masses fixed, how do these modes depend on the B–H spring, and on the cluster size if I freeze all outer atoms (partial Hessian)?

**Answer**

**Counting**

Take stable harmonic lattices, with modes numbered upward in frequency. By the Courant–Fischer theorem, a stiffening of rank r, or lighter masses on r coordinates, gives

ω_j ≤ ω′_j ≤ ω_(j+r),

so at most r modes cross the band top. Freezing c coordinates gives

ω_j ≤ ω^F_j ≤ ω_(j+c),

so the p-th highest mode never falls as the cluster grows, and approaches its full value from below.

Model the pair as substitutional B with unchanged Si springs, plus H bound to B alone. Freezing both atoms removes 6 coordinates and leaves host Si with one atom held, which has no mode above the band top. Hence there are at most 6 local modes. An added axial H–Si spring contributes rank 1, which makes 7.

**Scaling**

Now take a chain with one coordinate per atom, where the bound is 2. The masses are M (Si), bM (B) and hM (H), the springs k (host) and γk (B–H), and N mobile Si atoms sit on each side of B. The band top is Ω² = 4k/M, so dimensional analysis leaves x = (ω/Ω)² = f(b, h, γ, N).

Eliminating H gives B an effective mass βM:

β = b + γh/(γ − 4hx)

Above the band, displacements go as (−t)^|n| with 0 < t < 1 and x = (1+t)²/(4t). For N → ∞, B's equation 2xβ = 1 + t yields

x = 1/[β(2−β)], 0 < β < 1.

β rises with x on each side of its pole x = γ/(4h), so each side holds at most one root: x₋ below, x₊ above.

**Spring γ** (b + h < 1)

• Weak: β ≈ b − γ/(4x), so x₊ ≈ x_b[1 + (1−b)γ/2], with x_b = 1/[b(2−b)]. There is no x₋.
• Stiff, x₊: the free stretch, shifted to first order by B's host springs, is x₊ ≈ γ/(4μ) + μ/(2b²), with μ = bh/(b+h).
• Stiff, x₋: β ≈ s + 4h²x/γ with s = b + h, so x₋ ≈ X − 8(1−s)h²X³/γ, with X = 1/[s(2−s)].
• Crossovers: x₋ leaves the band when β(x=1) = 1, at γ_c = 4h(1−b)/(1−b−h). The leading forms of x₊ meet at γ = 4μx_b.

**Cluster size N**

Freezing replaces t in B's equation by R = sinh(Nκ)/sinh((N+1)κ), with κ = ln(1/t).

• Large Nκ: R ≈ t − t^(2N+1)(1−t²). First-order perturbation theory gives x_N ≈ x − t^(2N+1)(1−t²)/(2S), where S = b + h[γ/(γ−4hx)]² + 2t²/(1−t²).
• Small (N+1)κ: R ≈ [N/(N+1)][1 − (2N+1)κ²/6]. At κ = 0 this replaces 1−b in γ_c by 1−b−1/(2N+2).
• Crossover: 2Nκ = 1.

**Numbers**

Inputs are masses of 28.0855, 10.81 and 1.008 amu, the chain's band top set to the Si TO value 517 cm⁻¹ (300 K, Ioffe Institute), and an assumed γ = 1.5. The crossovers lie at γ_c = 0.152 and 4μx_b = 0.211, so two local modes exist:

Mode | N = 0 | N = 1 | N → ∞ (cm⁻¹)
x₋ | 560.5 | 627.5 | 631.0
x₊ | 1756.8 | 1757.0 | 1757.0

For x₋ the size crossover is N = 0.383, so N = 1 already lies beyond it. These frequencies belong to the chain model; the bounds 6 and 7 belong to the three-dimensional spring models above.